# The magnetic force theorem and exchange constants in DFT+U: a program that tests the result

```python
# Magnetic force theorem for DFT+U. All energies in eV.
# Model: E = Tr H0 P + sum_i Eloc[n_i]; n_i = on-site spin-orbital density matrix,
# Eloc = HartreeFock(W) - FLL double counting(U,J) - I|M|^2/4 + Uc (N-N0)^2/2.
# Spin model E = -sum_{i!=j} J_ij e_i.e_j, collinear reference e_i = s_i z.
# Claim: J_ij s_i s_j = -(1/4pi) int_0^inf dw Re tr[D_i Gup_ij D_j Gdn_ji], z = mu+iw,
# D = Vdn - Vup the full splitting matrix (l=1: (U+J/5) m + (I-2J/5) M), is the curvature
# of the Harris functional F under rigid on-site spin rotations.
# Half-filled dimer (hopping t, I = 0, U > 2t), JH = -8 J_12: AF (4t^2/U)(1-4t^2/U^2), FM 4t^2 U/(U^2-4t^2),
# moment-constrained energy -(t^2/U)(1-cos theta), i.e. JH = 4t^2/U.
import numpy as np
from scipy.constants import physical_constants
from scipy.spatial.transform import Rotation
kB = physical_constants['Boltzmann constant in eV/K'][0]
rng = np.random.default_rng(1)
sx = np.array([[0., 1], [1, 0]]); sy = np.array([[0, -1j], [1j, 0]]); sz = np.diag([1., -1])

def model(h, W, U, J, I, Uc, N0, s):
    ns, no = len(s), W.shape[0]; d = 2*no
    H0 = np.block([[np.kron(np.eye(2), h[i][j]) for j in range(ns)] for i in range(ns)])
    init = []
    for i in range(ns):
        v = np.linalg.eigh(h[i][i])[1][:, :N0]
        init.append(np.kron(np.diag([1., 0] if s[i] > 0 else [0., 1]), v@v.T))
    return dict(ns=ns, no=no, d=d, H0=H0, W=W, U=U, J=J, I=I, Uc=Uc, N0=N0, s=s, init=init,
                X=np.kron(sx, np.eye(no)), Z=np.kron(sz, np.eye(no)))

def eloc(p, r):
    r4 = r.reshape(2, p['no'], 2, p['no']); q = r4[0, :, 0]+r4[1, :, 1]
    N = np.trace(r); M2 = np.sum(p['X']*r)**2+np.sum(p['Z']*r)**2
    hf = .5*np.einsum('abcd,ac,bd', p['W'], q, q)-.5*np.einsum('abcd,satd,tbsc', p['W'], r4, r4)
    dc = p['U']/2*N*(N-1)-p['J']/2*((N*N+M2)/2-N)
    return hf-dc-p['I']*M2/4+p['Uc']/2*(N-p['N0'])**2

def vloc(p, r):
    no, d = p['no'], p['d']
    r4 = r.reshape(2, no, 2, no); q = r4[0, :, 0]+r4[1, :, 1]; N = np.trace(r)
    v = -np.einsum('abcd,tbsc->satd', p['W'], r4).reshape(d, d)
    vh = np.einsum('abcd,bd->ac', p['W'], q)
    v[:no, :no] += vh; v[no:, no:] += vh
    v += np.eye(d)*(-p['U']*(N-.5)+p['J']*(N-1)/2+p['Uc']*(N-p['N0']))
    return v+(p['J']-p['I'])/2*(np.sum(p['X']*r)*p['X']+np.sum(p['Z']*r)*p['Z'])

def solve(p, rho, extra=None):
    d = p['d']; H = p['H0'].copy()
    for i, r in enumerate(rho):
        H[i*d:(i+1)*d, i*d:(i+1)*d] += vloc(p, r)+(0 if extra is None else extra[i])
    e, c = np.linalg.eigh(H); n = p['ns']*p['N0']; P = c[:, :n]@c[:, :n].T
    return H, e, P, [P[i*d:(i+1)*d, i*d:(i+1)*d] for i in range(p['ns'])]

def scf(p):
    rho = p['init']; mask = np.kron(np.eye(2), np.ones((p['no'], p['no'])))
    for _ in range(3000):
        out = solve(p, rho)[3]
        err = max(abs(a-b).max() for a, b in zip(out, rho))
        rho = [mask*(a+b)/2 for a, b in zip(out, rho)]
        if err < 1e-13: break
    assert err < 1e-11
    return rho

def rot(p, th):
    c, s = np.cos(th/2), np.sin(th/2)
    return np.kron(np.array([[c, -s], [s, c]]), np.eye(p['no']))
def rotate(p, rho, th): return [rot(p, t)@r@rot(p, t).T for r, t in zip(rho, th)]

def harris(p, rho, th):
    rr = rotate(p, rho, th); e = solve(p, rr)[1]
    return e[:p['ns']*p['N0']].sum()+sum(eloc(p, r)-np.sum(vloc(p, r)*r) for r in rr)

def constrained(p, rho, th, full=False):
    # self-consistency with transverse Lagrange fields that fix the direction of each total moment
    ns, d = p['ns'], p['d']; iu = np.triu_indices(d); k = len(iu[0])
    perp = [np.cos(t)*p['X']-np.sin(t)*p['Z'] for t in th]
    def res(x):
        rr = []
        for i in range(ns):
            a = np.zeros((d, d)); a[iu] = x[i*k:(i+1)*k]; rr.append(a+np.triu(a, 1).T)
        _, _, P, out = solve(p, rr, [-x[ns*k+i]*perp[i] for i in range(ns)])
        f = [(o-r)[iu] for o, r in zip(out, rr)]+[[np.sum(perp[i]*rr[i]) for i in range(ns)]]
        return np.concatenate(f), P, out
    x = np.concatenate([r[iu] for r in rotate(p, rho, th)]+[np.zeros(ns)])
    for _ in range(25):
        f, P, out = res(x)
        if abs(f).max() < 1e-13: break
        jac = np.array([(res(x+1e-6*u)[0]-f)/1e-6 for u in np.eye(len(x))]).T
        x = x-np.linalg.solve(jac, f)
    assert abs(f).max() < 1e-11
    E = np.sum(p['H0']*P)+sum(eloc(p, o) for o in out)
    return (E, out) if full else E

def pair_fd(fun, p, rho, i, j, ph):
    a = np.zeros(p['ns']); b = a.copy(); a[i] = b[i] = a[j] = ph; b[j] = -ph
    return -p['s'][i]*p['s'][j]*(fun(p, rho, a)-fun(p, rho, b))/(2*(1-np.cos(2*ph)))

def splitting(p, r):
    v = vloc(p, r); no = p['no']; return v[no:, no:]-v[:no, :no]
def mag(p, r): no = p['no']; return r[:no, :no]-r[no:, no:]

xg, wg = np.polynomial.legendre.leggauss(300)
def green(p, rho, D=None):
    ns, no, d = p['ns'], p['no'], p['d']; H, e = solve(p, rho)[:2]; n = ns*p['N0']
    if D is None: D = [splitting(p, r) for r in rho]
    mu, gap = (e[n]+e[n-1])/2, e[n]-e[n-1]; u = np.pi*(xg+1)/4
    z = mu+1j*gap*np.tan(u); w = wg*np.pi/4*gap/np.cos(u)**2
    up = np.concatenate([np.arange(i*d, i*d+no) for i in range(ns)])
    G = [np.linalg.inv(z[:, None, None]*np.eye(ns*no)-H[np.ix_(a, a)]) for a in (up, up+no)]
    b = lambda g, i, j: g[:, i*no:(i+1)*no, j*no:(j+1)*no]
    T = np.array([[-np.sum(w*np.einsum('wab,wba->w', D[i]@b(G[0], i, j), D[j]@b(G[1], j, i)).real)
                   / (4*np.pi) for j in range(ns)] for i in range(ns)])
    one = np.array([np.sum(D[i]*mag(p, rho[i]))/4-T[i, i] for i in range(ns)])
    return T*np.outer(p['s'], p['s']), one, T.sum(1)-np.diag(T), gap

# ---------------- dimer ----------------
def dimer(t, U, s2, I=0.):
    o, h = np.zeros((1, 1)), -t*np.ones((1, 1))
    return model([[o, h], [h, o]], U*np.ones((1, 1, 1, 1)), U, 0., I, U, 1, [1, s2])
def exact_gap(t, U):
    a = np.array([[0., 1], [0, 0]]); c = []
    for k in range(4):
        m = np.eye(1)
        for l in range(4): m = np.kron(m, sz if l < k else a if l == k else np.eye(2))
        c.append(m)
    n = [x.T@x for x in c]; hop = c[0].T@c[2]+c[1].T@c[3]
    H = -t*(hop+hop.T)+U*(n[0]@n[1]+n[2]@n[3])
    nu, nd = np.diag(n[0]+n[2]), np.diag(n[1]+n[3])
    low = lambda k: np.linalg.eigvalsh(H[np.ix_(k, k)])[0]
    return low(np.where((nu == 2) & (nd == 0))[0])-low(np.where((nu == 1) & (nd == 1))[0])
def dimer_all(t, U, I=0.):
    r = {}
    for nm, s2 in (('AF', -1), ('FM', 1)):
        p = dimer(t, U, s2, I); rho = scf(p); m = mag(p, rho[0])[0, 0]; K = U+I
        jm = -8*green(p, rho)[0][0, 1]; jc = -8*pair_fd(constrained, p, rho, 0, 1, .05)
        hx = 1e-5; f = [solve(p, rho, [-g*sx, s2*g*sx])[3][0] for g in (hx, -hx)]
        chi = np.sum(sx*(f[0]-f[1]))/(2*hx)
        assert abs(m**2-(1-4*t*t/K**2 if s2 < 0 else 1)) < 1e-10
        assert abs(jm-(4*t*t/K*(1-4*t*t/K**2) if s2 < 0 else 4*t*t*K/(K*K-4*t*t))) < 1e-9
        assert abs(jm+8*pair_fd(harris, p, rho, 0, 1, 1e-3)) < 1e-5
        assert abs(chi-(2*m*m/K if s2 < 0 else 2*K/(K*K-4*t*t))) < 1e-7
        assert abs(jc-4*t*t/K) < 1e-8 and abs(jc-jm/(1+s2*jm/(K*m*m))) < 1e-8
        r[nm] = (m, splitting(p, rho[0])[0, 0], chi, jm, jc)
    return r
t, U = 0.5, 4.0
R = dimer_all(t, U); gx = exact_gap(t, U)
assert abs(gx-(np.sqrt(U*U/4+4*t*t)-U/2)) < 1e-12
print(f"dimer: t = {t} eV, U = Uc = {U} eV, I = 0 eV, 4t^2/U = {4*t*t/U:.6f} eV")
for nm in R:
    m, D, chi, jm, jc = R[nm]
    print(f"{nm}: m = {m:.6f}, Delta = {D:.6f} eV, chi0 = {chi:.6f} 1/eV, J12 = {-jm/8:.6f} eV")
    print(f"{nm}: JH force theorem = {jm:.6f} eV = {jm/kB:.0f} K; constrained = {jc:.6f} eV = {jc/kB:.0f} K")
print(f"exact singlet-triplet gap = {gx:.6f} eV = {gx/kB:.0f} K")
p = dimer(t, U, -1); rho = scf(p); D = R['AF'][1]
for deg in (60, 90, 120, 180):
    th = np.radians(deg); a = (np.pi-th)/2
    E, out = constrained(p, rho, [a, -a], True)
    m = np.hypot(np.sum(sx*out[0]), np.sum(sz*out[0]))
    eb = solve(p, rotate(p, rho, [a, -a]))[1][:2].sum()
    assert abs(E+t*t/U*(1-np.cos(th))) < 1e-10
    assert abs(m*m-1+(2*t*np.sin(th/2)/U)**2) < 1e-9
    assert abs(eb+sum(np.sqrt(t*t+D*D/4+g*t*D*np.cos(th/2)) for g in (1, -1))) < 1e-10
    print(f"theta = {deg} deg: E_c = {E:.6f} eV, m = {m:.6f}, E_band(AF Delta) = {eb:.6f} eV")
slack = []
for _ in range(3000):   # arbitrary complex determinants never fall below the constrained bound
    H = p['H0'].astype(complex)*rng.uniform(.5, 1.5)
    for i in (0, 1):
        b = rng.normal(size=3); b *= U/2*rng.uniform(.6, 1.4)/np.linalg.norm(b)
        H[2*i:2*i+2, 2*i:2*i+2] += b[0]*sx+b[1]*sy+b[2]*sz+.3*rng.normal()*np.eye(2)
    c = np.linalg.eigh(H)[1][:, :2]; P = c@c.conj().T; n = [P[:2, :2], P[2:, 2:]]
    E = np.trace(p['H0']@P).real+sum(U*np.linalg.det(x).real-U/2*np.trace(x).real+U/2 for x in n)
    M = [np.array([np.trace(s@x).real for s in (sx, sy, sz)]) for x in n]
    slack.append(E+t*t/U*(1-M[0]@M[1]/np.linalg.norm(M[0])/np.linalg.norm(M[1])))
assert min(slack) > -1e-12
print(f"smallest E - E_c(theta) over 3000 random determinants = {min(slack):.2e} eV")
for Us in (2., 4., 8., 16.):
    r = dimer_all(t, Us); j0 = 4*t*t/Us
    print(f"U = {Us:.0f} eV: JH/(4t^2/U): AF {r['AF'][3]/j0:.5f}, FM {r['FM'][3]/j0:.5f}, "
          f"constr {r['AF'][4]/j0:.5f}, exact {exact_gap(t, Us)/j0:.5f}")
c6 = (exact_gap(t, 20.)-dimer_all(t, 20.)['AF'][3])*20.**5/t**6
assert abs(c6-128) < 2      # the next order lowers it by about 10 t^2/U^2 = 0.6 percent
print(f"(exact - AF force theorem) U^5/t^6 at U = 20 eV: {c6:.2f} (dimensionless)")
print(f"U = 3 eV, I = 1 eV: JH AF force theorem = {dimer_all(t, 3., 1.)['AF'][3]:.6f} eV")

# ---------------- l = 1 trimer ----------------
U, J, I, Uc = 4.0, 0.5, 1.0, 4.0
x, w = np.polynomial.legendre.leggauss(6); ph = 2*np.pi*np.arange(12)/12
st = np.sqrt(1-x*x)
dirs = np.array([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(), np.repeat(x, 12)])
pr = 3/(4*np.pi)*dirs[:, None]*dirs[None]*np.repeat(w, 12)*2*np.pi/12
cg = dirs.T@dirs
W = np.einsum('acp,pq,bdq->abcd', pr, U+5*J*(1.5*cg**2-.5), pr, optimize=True)
e3 = np.eye(3)
assert abs(W-(U-.4*J)*np.einsum('ac,bd->abcd', e3, e3)
           - .6*J*(np.einsum('ad,bc->abcd', e3, e3)+np.einsum('ab,cd->abcd', e3, e3))).max() < 1e-12
lev = [0., .3, 1.2]; rv = [[.5, 0, 0], [0, .5, 0], [-.5, 0, 0]]
cf = [Rotation.from_rotvec(v).as_matrix() for v in rv]; cf = [q@np.diag(lev)@q.T for q in cf]
T12 = -np.array([[.5, .1, 0], [.2, .4, .1], [0, -.1, .3]])
T23 = -np.array([[.4, 0, .1], [.1, .5, 0], [-.2, 0, .3]]); T13 = -.1*e3
def trimer(k):
    return model([[cf[0], k*T12, k*T13], [k*T12.T, cf[1], k*T23], [k*T13.T, k*T23.T, cf[2]]],
                 W, U, J, I, Uc, 2, [1, -1, 1])
p = trimer(1.)
r = rng.normal(size=(6, 6)); r = r+r.T; q = rng.normal(size=(6, 6)); q = q+q.T; Q = rot(p, .7)
assert abs((eloc(p, r+1e-3*q)-eloc(p, r-1e-3*q))/2e-3-np.sum(vloc(p, r)*q)) < 1e-8
assert abs(eloc(p, Q@r@Q.T)-eloc(p, r)) < 1e-10
assert abs(vloc(p, Q@r@Q.T)-Q@vloc(p, r)@Q.T).max() < 1e-10
rho = scf(p); Ds = [splitting(p, a) for a in rho]; Ms = [np.trace(mag(p, a)) for a in rho]
for a, D, M in zip(rho, Ds, Ms):
    assert abs(D-(U+J/5)*mag(p, a)-(I-.4*J)*M*e3).max() < 1e-11
Jm, one, summ, gap = green(p, rho)
print(f"trimer (up,down,up), N0 = 2: U = {U}, J = {J}, I = {I}, Uc = {Uc} eV")
print(f"crystal-field levels {lev} eV; rotation vectors {rv} rad")
print(f"h12 = {(T12+0).tolist()} eV")
print(f"h23 = {(T23+0).tolist()} eV; h13 = {T13[0, 0]} eV times unit matrix")
print(f"U+J/5 = {U+J/5:.2f} eV, I-2J/5 = {I-.4*J:.2f} eV, gap = {gap:.4f} eV")
print("moments M =", np.round(Ms, 5), "; charges N =", np.round([np.trace(a) for a in rho], 5))
for row in Ds[0]: print("Delta_1 row (eV):", np.round(row, 4))
print("Delta_1 eigenvalues (eV):", np.round(np.linalg.eigvalsh(Ds[0]), 4))
for i, j in ((0, 1), (1, 2), (0, 2)):
    fd = pair_fd(harris, p, rho, i, j, 2e-3)
    assert abs(fd-Jm[i, j]) < 1e-6
    print(f"J{i+1}{j+1}: Green = {Jm[i, j]:.7f} eV = {Jm[i, j]/kB:.1f} K, Harris difference = {fd:.7f} eV")
F0 = harris(p, rho, np.zeros(3))
for i in range(3):
    fd = (harris(p, rho, 2e-3*e3[i])-F0)/(2*(1-np.cos(2e-3)))
    assert abs(one[i]-summ[i]) < 1e-9 and abs(fd-one[i]) < 1e-6
print("one-site J0 (eV):", np.round(one, 7), "; pair sums (eV):", np.round(summ, 7))
for nm, D in (("scalar trace average", [np.trace(a)/3*e3 for a in Ds]),
              ("diagonal only", [np.diag(np.diag(a)) for a in Ds]),
              ("xc part I*M only", [I*M*e3 for M in Ms])):
    Jb, ob, sb, _ = green(p, rho, D)
    assert abs(Jb[0, 1]/Jm[0, 1]-1) > 1e-2 and abs(ob[0]-sb[0]) > 1e-2
    print(f"{nm}: J12 = {Jb[0, 1]:.6f} eV, site-1 sum-rule defect = {ob[0]-sb[0]:.4f} eV")
def mismatch(a):
    th = a*e3[0]; out = rotate(p, solve(p, rotate(p, rho, th))[3], -th)
    dn = np.array(out)-np.array(rho)
    return np.hypot(np.linalg.norm(dn[:, :3, :3]), np.linalg.norm(dn[:, 3:, 3:])), np.linalg.norm(dn[:, :3, 3:])
(l1, t1), (l2, t2) = mismatch(.02), mismatch(.01)
assert abs(l1/l2-4) < .05 and abs(t1/t2-2) < .02
print(f"n_out-n_in, ratio for angles 0.02/0.01 rad: longitudinal {l1/l2:.4f}, transverse {t1/t2:.4f}")
dev = []
for k in (1., .25, .125):
    pk = trimer(k); rk = scf(pk); jm = green(pk, rk)[0][0, 1]
    jc = pair_fd(constrained, pk, rk, 0, 1, .05); dev.append(jc/jm-1)  # finite tilts: last digits differ from the zero-angle curvature
    print(f"hopping x {k}: J12 force = {jm:.7f} eV, constrained = {jc:.7f} eV, rel. dev. = {dev[-1]:.3e}")
assert dev[1]/dev[2] > 0
ex = np.log2(dev[1]/dev[2])
assert abs(ex-2) < .3       # closed three-site loops give corrections linear in hopping/U
print(f"exponent of relative deviation in hopping = {ex:.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
dimer: t = 0.5 eV, U = Uc = 4.0 eV, I = 0 eV, 4t^2/U = 0.250000 eV
AF: m = 0.968246, Delta = 3.872983 eV, chi0 = 0.468750 1/eV, J12 = -0.029297 eV
AF: JH force theorem = 0.234375 eV = 2720 K; constrained = 0.250000 eV = 2901 K
FM: m = 1.000000, Delta = 4.000000 eV, chi0 = 0.533333 1/eV, J12 = -0.033333 eV
FM: JH force theorem = 0.266667 eV = 3095 K; constrained = 0.250000 eV = 2901 K
exact singlet-triplet gap = 0.236068 eV = 2739 K
theta = 60 deg: E_c = -0.031250 eV, m = 0.992157, E_band(AF Delta) = -3.906779 eV
theta = 90 deg: E_c = -0.062500 eV, m = 0.984251, E_band(AF Delta) = -3.939118 eV
theta = 120 deg: E_c = -0.093750 eV, m = 0.976281, E_band(AF Delta) = -3.970150 eV
theta = 180 deg: E_c = -0.125000 eV, m = 0.968246, E_band(AF Delta) = -4.000000 eV
smallest E - E_c(theta) over 3000 random determinants = 2.15e-07 eV
U = 2 eV: JH/(4t^2/U): AF 0.75000, FM 1.33333, constr 1.00000, exact 0.82843
U = 4 eV: JH/(4t^2/U): AF 0.93750, FM 1.06667, constr 1.00000, exact 0.94427
U = 8 eV: JH/(4t^2/U): AF 0.98437, FM 1.01587, constr 1.00000, exact 0.98485
U = 16 eV: JH/(4t^2/U): AF 0.99609, FM 1.00392, constr 1.00000, exact 0.99612
(exact - AF force theorem) U^5/t^6 at U = 20 eV: 127.21 (dimensionless)
U = 3 eV, I = 1 eV: JH AF force theorem = 0.234375 eV
trimer (up,down,up), N0 = 2: U = 4.0, J = 0.5, I = 1.0, Uc = 4.0 eV
crystal-field levels [0.0, 0.3, 1.2] eV; rotation vectors [[0.5, 0, 0], [0, 0.5, 0], [-0.5, 0, 0]] rad
h12 = [[-0.5, -0.1, 0.0], [-0.2, -0.4, -0.1], [0.0, 0.1, -0.3]] eV
h23 = [[-0.4, 0.0, -0.1], [-0.1, -0.5, 0.0], [0.2, 0.0, -0.3]] eV; h13 = -0.1 eV times unit matrix
U+J/5 = 4.10 eV, I-2J/5 = 0.80 eV, gap = 4.1638 eV
moments M = [ 1.97448 -1.94688  1.9724 ] ; charges N = [1.99987 1.99881 2.00132]
Delta_1 row (eV): [ 5.6217 -0.0079 -0.029 ]
Delta_1 row (eV): [-0.0079  4.7117  1.7099]
Delta_1 row (eV): [-0.029   1.7099  2.5007]
Delta_1 eigenvalues (eV): [1.5699 5.6089 5.6553]
J12: Green = -0.0220284 eV = -255.6 K, Harris difference = -0.0220284 eV
J23: Green = -0.0328536 eV = -381.3 K, Harris difference = -0.0328536 eV
J13: Green = -0.0003485 eV = -4.0 K, Harris difference = -0.0003485 eV
one-site J0 (eV): [0.0216799 0.054882  0.0325052] ; pair sums (eV): [0.0216799 0.054882  0.0325052]
scalar trace average: J12 = -0.007816 eV, site-1 sum-rule defect = 0.5080 eV
diagonal only: J12 = -0.015020 eV, site-1 sum-rule defect = 0.2312 eV
xc part I*M only: J12 = -0.001665 eV, site-1 sum-rule defect = 0.6330 eV
n_out-n_in, ratio for angles 0.02/0.01 rad: longitudinal 3.9999, transverse 1.9999
hopping x 1.0: J12 force = -0.0220284 eV, constrained = -0.0217850 eV, rel. dev. = -1.105e-02
hopping x 0.25: J12 force = -0.0013976 eV, constrained = -0.0013963 eV, rel. dev. = -9.448e-04
hopping x 0.125: J12 force = -0.0003491 eV, constrained = -0.0003490 eV, rel. dev. = -2.412e-04
exponent of relative deviation in hopping = 1.970
ALL CHECKS PASSED
```
